**Collective diffusion of rigid dimers on a row: D = D0/(1 − n)²**

Here n is the number of dimers per site (below 1/2), Γ the hopping rate in each direction, a the site spacing, and D0 = Γa². The program asserts, for all 321 states of a 12-site ring with one to six dimers, that the current is a lattice gradient, and it compares the mean of the gradient quantity with the counting formula. It also asserts the equilibrium number fluctuations, using a transfer matrix, and the change from object labels to positions, using symbolic algebra. Diagonalization of the hopping matrix in closed rows of 14 to 20 sites agrees with the formula within 1 % for dimers, and with its extension to single atoms and trimers. A simulated density step moves 3.227 ± 0.019 dimers, against 3.233 from the nonlinear diffusion equation and 2.393 with constant D0. For the rough example parameters at 350 K and n = 0.25, the output gives D of about 39 Å²/s, which is 1.78 times D0. It also shows that a contact attraction of 0.02 eV between dimers would roughly halve this value, while tunnelling through the barrier would raise the hopping rate by about 0.1 %. The quantised vibration in the well, which the program leaves out, adds about as much again.

## Numerical verification

```python
"""
Result under test: rigid dimers on a row of sites, hopping by one site at rate
Gamma in each direction when the newly covered site is empty, have collective
diffusion D(n) = D0/(1-n)^2, with D0 = Gamma*a^2.
n = dimers per site (below 1/2), a = site spacing, N = number of dimers,
L = number of sites. Tests use Gamma = 1 and a = 1.
A dimer is located by its left end. "Objects" are dimers and vacancies.
"""
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import eigsh

rng = np.random.default_rng(7)


# Ring enumeration: current from the hopping rule against a lattice gradient.
def ring_states(L, N):
    for ends in combinations(range(L), N):
        if all((ends[(k + 1) % N] - ends[k]) % L >= 2 or N == 1
               for k in range(N)):
            yield ends


ring_length = 12
ring_checked = 0
for N in range(1, 7):
    h_sum, count = 0.0, 0
    for ends in ring_states(ring_length, N):
        left_end = np.zeros(ring_length, dtype=int)
        left_end[list(ends)] = 1
        empty = 1 - left_end - np.roll(left_end, 1)
        current = (left_end * np.roll(empty, -2)
                   - empty * np.roll(left_end, -1))
        h = left_end + np.roll(left_end, 1) * np.roll(left_end, -1)
        assert np.array_equal(current, h - np.roll(h, -1))
        h_sum += h.mean()
        count += 1
    next_is_dimer = (N - 1) / (ring_length - N - 1)
    assert abs(h_sum / count - N / ring_length * (1 + next_is_dimer)) < 1e-12
    ring_checked += count

# Equilibrium fluctuations from the transfer matrix, by finite differences.
def log_growth(log_z):
    matrix = np.array([[1.0, np.exp(log_z)], [1.0, 0.0]])
    return np.log(max(np.linalg.eigvals(matrix).real))


step = 1e-3
for log_z in (-2.0, 0.0, 1.5, 3.0):
    up, mid, down = (log_growth(log_z + s) for s in (step, 0.0, -step))
    density = (up - down) / (2 * step)
    variance = (up - 2 * mid + down) / step**2
    assert abs(variance - density * (1 - density) * (1 - 2 * density)) < 1e-6

# Change of variables from object label y to position x.
y, t = sp.symbols("y t")
rho = sp.Function("rho")(y, t)
n_sym = rho / (1 + rho)


def d_dx(f):
    return sp.diff(f, y) / (1 + rho)


n_t_at_y = sp.diff(n_sym, t).subs(sp.Derivative(rho, t), sp.diff(rho, y, 2))
n_t_at_x = n_t_at_y - d_dx(n_sym) * sp.diff(rho, y)
assert sp.simplify(n_t_at_x - d_dx(d_dx(n_sym) / (1 - n_sym)**2)) == 0


# Slowest relaxation rate in a closed row, from the real-space hopping matrix.
# size = sites covered by a rod; leave = rate factor for leaving a neighbour
# in contact behind the hop (1 for exclusion only).
def slowest_rate(L, N, size=2, leave=1.0):
    objects = L - (size - 1) * N
    states = [tuple(c + (size - 1) * k for k, c in enumerate(choice))
              for choice in combinations(range(objects), N)]
    index = {s: i for i, s in enumerate(states)}
    rows, cols, values = [], [], []
    for i, s in enumerate(states):
        total_out = 0.0
        padded = (-size,) + s + (L,)
        for k in range(N):
            for move in (-1, 1):
                new = s[k] + move
                if abs(padded[k + 1 + move] - new) < size:
                    continue
                behind, ahead = k - move, k + move
                old_contact = (0 <= behind < N
                               and abs(s[behind] - s[k]) == size)
                new_contact = (0 <= ahead < N
                               and abs(s[ahead] - new) == size)
                total_out += leave**old_contact
                rows.append(i)
                cols.append(index[s[:k] + (new,) + s[k + 1:]])
                values.append(-leave**(0.5 * (old_contact + new_contact)))
        rows.append(i)
        cols.append(i)
        values.append(total_out)
    dim = len(states)
    matrix = csc_matrix((values, (rows, cols)), shape=(dim, dim))
    start = rng.random(dim)
    rates = np.sort(eigsh(matrix, k=2, sigma=-0.01, v0=start,
                          return_eigenvectors=False))
    assert abs(rates[0]) < 1e-8
    return rates[1]


def diffusion_from_row(L, N, size=2, leave=1.0):
    return slowest_rate(L, N, size, leave) * (L / np.pi)**2


print("Ring states checked, 12 sites:", ring_checked)
print("D/D0 from closed rows of dimers, and formula:")
for L, N in ((20, 2), (20, 4), (20, 5), (18, 6), (20, 8)):
    found = diffusion_from_row(L, N)
    formula = 1 / (1 - N / L)**2
    # The finite row lowers the value by about pi^2/(12 (L-N)^2), below 1 %.
    assert abs(found / formula - 1) < 0.01
    print(f"  L={L} N={N} n={N/L:.3f}: {found:.4f}  {formula:.4f}")

print("Size convergence at n=0.25, relative error:")
errors = []
for L in (8, 12, 16, 20):
    errors.append(diffusion_from_row(L, L // 4) * (1 - 0.25)**2 - 1)
    print(f"  L={L}: {100 * errors[-1]:.3f} %")
# An error falling as 1/L^2 must shrink by (20/8)^2 = 6.25 from L=8 to L=20.
assert abs(errors[0] / errors[-1] - 6.25) < 0.2

print("Other rod lengths, D/D0 found and formula:")
for size, L, N in ((1, 14, 4), (3, 20, 4)):
    found = diffusion_from_row(L, N, size)
    formula = 1 / (1 - (size - 1) * N / L)**2
    assert abs(found / formula - 1) < 0.01
    print(f"  {size} site(s), n={N/L:.3f}: {found:.4f}  {formula:.4f}")

# Large density step: stochastic hopping against the nonlinear equation.
half, dense, sparse = 80, 32, 8
row_length, total, copies, end_time = 2 * half, dense + sparse, 4000, 200


def random_block(N, offset):
    choice = rng.random((copies, half - N)).argsort(axis=1)[:, :N]
    return np.sort(choice, axis=1) + np.arange(N) + offset


positions = np.hstack([np.full((copies, 1), -2), random_block(dense, 0),
                       random_block(sparse, half),
                       np.full((copies, 1), row_length)])
flat = positions.ravel()
base = np.arange(copies) * (total + 2)
for _ in range(2 * total * end_time):
    chosen = base + rng.integers(1, total + 1, copies)
    move = 2 * rng.integers(0, 2, copies) - 1
    new = flat[chosen] + move
    allowed = np.abs(flat[chosen + move] - new) >= 2
    flat[chosen] += move * allowed
final = flat.reshape(copies, total + 2)[:, 1:-1]
# A dimer straddling the middle counts one half.
moved = ((final >= half).sum(axis=1)
         + 0.5 * (final == half - 1).sum(axis=1) - sparse)
moved_mean = moved.mean()
moved_error = moved.std(ddof=1) / np.sqrt(copies)


def moved_by_equation(potential):
    n = np.r_[np.full(half, dense / half), np.full(half, sparse / half)]
    dt = 0.05
    for _ in range(round(end_time / dt)):
        h = potential(n)
        flow = dt * (h[:-1] - h[1:])
        n[:-1] -= flow
        n[1:] += flow
    return n[half:].sum() - sparse


moved_theory = moved_by_equation(lambda n: n / (1 - n))
moved_constant = moved_by_equation(lambda n: n)
# Statistical error plus a tenth of a dimer for the lattice-scale offset.
assert abs(moved_mean - moved_theory) < 4 * moved_error + 0.1
assert abs(moved_mean - moved_constant) > 10 * moved_error
print(f"Density step {dense/half:.2f} | {sparse/half:.2f} per site,",
      f"Gamma*t = {end_time}, {copies} runs")
print(f"  dimers moved, simulation: {moved_mean:.3f} +- {moved_error:.3f}")
print(f"  dimers moved, D0/(1-n)^2: {moved_theory:.3f}")
print(f"  dimers moved, constant D0: {moved_constant:.3f}")

# Worked example with round, rough parameters.
spacing = 2.7          # angstrom
barrier = 0.8          # eV
prefactor = 1e12       # 1/s, per direction
temperature = 350.0    # K
n_example = 0.25       # dimers per site
row = 100.0            # angstrom
atom_mass = 186.2      # rhenium, atomic mass units
kT = const.value("Boltzmann constant in eV/K") * temperature
hop_rate = prefactor * np.exp(-barrier / kT)
D0 = hop_rate * spacing**2
free_hop = (1 - 2 * n_example) / (1 - n_example)
thermo = 1 / ((1 - n_example) * (1 - 2 * n_example))
D = D0 / (1 - n_example)**2
assert abs(D0 * free_hop * thermo / D - 1) < 1e-12
relaxation = row**2 / (np.pi**2 * D)
print(f"Example: a = {spacing} angstrom, barrier = {barrier} eV")
print(f"  prefactor = {prefactor:.0e} 1/s, T = {temperature:.0f} K")
print(f"  n = {n_example}, coverage = {2*n_example}, row = {row:.0f} angstrom")
print(f"  kT = {kT:.5f} eV")
print(f"  hop rate each way = {hop_rate:.3f} 1/s")
print(f"  D0 = {D0:.2f} angstrom^2/s = {D0*1e-16:.3e} cm^2/s")
print(f"  free-hop factor = {free_hop:.4f}")
print(f"  thermodynamic factor = {thermo:.4f}")
print(f"  D/D0 = {D/D0:.4f}")
print(f"  D = {D:.2f} angstrom^2/s = {D*1e-16:.3e} cm^2/s")
print(f"  slowest relaxation time, D: {relaxation:.2f} s")
print(f"  same with constant D0: {relaxation*D/D0:.2f} s")

print("Neglected: contact energy (minus = attraction),")
print("  D relative to exclusion only, rows of 16 and 20 sites:")
for contact in (-0.05, -0.02, 0.02):
    leave = np.exp(contact / kT)
    ratios = [slowest_rate(L, L // 4, leave=leave) / slowest_rate(L, L // 4)
              for L in (16, 20)]
    print(f"  {contact:+.2f} eV: {ratios[0]:.3f}  {ratios[1]:.3f}",
          f" shift {ratios[1]-ratios[0]:+.3f}")

attempts = 2 * hop_rate * relaxation
print(f"Neglected: breaking; hop attempts in relaxation = {attempts:.0f}")
for extra in (0.2, 0.3):
    broken = 1 - np.exp(-attempts * np.exp(-extra / kT))
    print(f"  extra barrier {extra} eV: ever broken, if unblocked = {100*broken:.2f} %")

mass = 2 * atom_mass * const.atomic_mass
omega = np.sqrt(2 * np.pi**2 * barrier * const.e
                / (mass * (spacing * const.angstrom)**2))
tunnelling = (const.hbar * omega / (const.k * temperature))**2 / 24
print(f"Neglected: tunnelling, atom mass = {atom_mass} u")
print(f"  cosine-barrier frequency = {omega/(2*np.pi):.2e} 1/s")
print(f"  rise of hop rate, barrier alone = {100*tunnelling:.3f} %")
print("verified")
```

It prints:

```
Ring states checked, 12 sites: 321
D/D0 from closed rows of dimers, and formula:
  L=20 N=2 n=0.100: 1.2314  1.2346
  L=20 N=4 n=0.200: 1.5575  1.5625
  L=20 N=5 n=0.250: 1.7713  1.7778
  L=18 N=6 n=0.333: 2.2372  2.2500
  L=20 N=8 n=0.400: 2.7619  2.7778
Size convergence at n=0.25, relative error:
  L=8: -2.264 %
  L=12: -1.011 %
  L=16: -0.570 %
  L=20: -0.365 %
Other rod lengths, D/D0 found and formula:
  1 site(s), n=0.286: 0.9958  1.0000
  3 site(s), n=0.200: 2.7619  2.7778
Density step 0.40 | 0.10 per site, Gamma*t = 200, 4000 runs
  dimers moved, simulation: 3.227 +- 0.019
  dimers moved, D0/(1-n)^2: 3.233
  dimers moved, constant D0: 2.393
Example: a = 2.7 angstrom, barrier = 0.8 eV
  prefactor = 1e+12 1/s, T = 350 K
  n = 0.25, coverage = 0.5, row = 100 angstrom
  kT = 0.03016 eV
  hop rate each way = 3.023 1/s
  D0 = 22.04 angstrom^2/s = 2.204e-15 cm^2/s
  free-hop factor = 0.6667
  thermodynamic factor = 2.6667
  D/D0 = 1.7778
  D = 39.18 angstrom^2/s = 3.918e-15 cm^2/s
  slowest relaxation time, D: 25.86 s
  same with constant D0: 45.97 s
Neglected: contact energy (minus = attraction),
  D relative to exclusion only, rows of 16 and 20 sites:
  -0.05 eV: 0.165  0.161  shift -0.005
  -0.02 eV: 0.533  0.523  shift -0.010
  +0.02 eV: 1.643  1.688  shift +0.046
Neglected: breaking; hop attempts in relaxation = 156
  extra barrier 0.2 eV: ever broken, if unblocked = 18.63 %
  extra barrier 0.3 eV: ever broken, if unblocked = 0.75 %
Neglected: tunnelling, atom mass = 186.2 u
  cosine-barrier frequency = 1.19e+12 1/s
  rise of hop rate, barrier alone = 0.111 %
verified
```
